# Finite Roughness Height, Cutoff-Dependent Slope: Exponential Correlations in a GaAs Channel: a program that tests the result

```python
"""Slope of an exponentially correlated rough interface.

Result under test: for a height h(r) in two dimensions with covariance
C(r) = Delta^2 exp(-r/Lambda), keeping wavenumbers q < Q gives
  height variance = Delta^2 (1 - 1/s),       s = sqrt(1 + Q^2 Lambda^2)
  slope variance  = (Delta/Lambda)^2 (s-1)^2 / s  -> Delta^2 Q / Lambda,
so rms height converges while rms slope does not. The roughness scattering
rate of channel electrons of wavenumber k, for scattering within one subband,
uses only q <= 2k.
Units: nm and eV unless a name says otherwise. The field is a force in eV/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy import integrate, optimize, special

# Inputs: rough typical values for a GaAs channel under an oxide
delta, lam = 0.3, 5.0            # rms height, correlation length
force = 0.01                     # mean field 0.1 MV/cm
mass, barrier_mass = 0.067, 0.3  # in electron masses
barrier, gap, eps_r = 3.0, 1.42, 12.9
breakdown_MVcm, phonon_mobility = 0.4, 8000.0
surface_repeat, temperature = 0.4, 300.0

kT = sc.k * temperature / sc.e
hb2_free = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m0), eV nm^2
hb2 = hb2_free / mass


def spectrum(q):
    return 2 * np.pi * delta**2 * lam**2 / (1 + (q * lam)**2)**1.5


def height_variance(Q):
    return delta**2 * (1 - 1 / np.sqrt(1 + (Q * lam)**2))


def slope_variance(Q):
    s = np.sqrt(1 + (Q * lam)**2)
    return (delta / lam)**2 * (s - 1)**2 / s


def step_slope_variance(a):
    return 2 * delta**2 * (1 - np.exp(-a / lam)) / a**2


# Spectrum from the covariance by direct Hankel quadrature
for x in (0.0, 0.5, 2.0, 8.0):
    val = integrate.quad(lambda r: 2 * np.pi * r * np.exp(-r)
                         * special.j0(x * r), 0, 40, limit=400)[0]
    assert np.isclose(val * delta**2 * lam**2, spectrum(x / lam), rtol=1e-4)

# Variances from the sampled covariance, without the spectrum formula
N, d = 1024, 0.2
axis = np.minimum(np.arange(N), N - np.arange(N)) * d
dist = np.hypot(axis[:, None], axis[None, :])
qa = 2 * np.pi * np.fft.fftfreq(N, d)
qq = np.hypot(qa[:, None], qa[None, :])
power = np.fft.fft2(delta**2 * np.exp(-dist / lam)).real
power_gauss = np.fft.fft2(delta**2 * np.exp(-(dist / lam)**2)).real


def disc_sum(p, Q, order):
    return np.sum((p * qq**order)[qq < Q]) / N**2


Q4, Q2 = 2 * np.pi / 4, 2 * np.pi / 2
for Q in (Q4, Q2):
    assert np.isclose(disc_sum(power, Q, 0), height_variance(Q), rtol=0.02)
    assert np.isclose(disc_sum(power, Q, 2), slope_variance(Q), rtol=0.02)
    assert np.isclose(disc_sum(power_gauss, Q, 2), 4 * (delta / lam)**2,
                      rtol=1e-3)
growth = (disc_sum(power, Q2, 2) - disc_sum(power, Q4, 2)) / (Q2 - Q4)
assert abs(growth / (delta**2 / lam) - 1) < 0.03   # linear law, finite Q

# Slopes measured in real space on one random surface (sampling noise ~2%)
rng = np.random.default_rng(7)
modes = np.fft.fft2(rng.standard_normal((N, N))) * np.sqrt(
    np.maximum(power, 0))


def derivative(h, ax):
    def diff(n):
        return np.roll(h, -n, ax) - np.roll(h, n, ax)
    return (8 * diff(1) - diff(2)) / (12 * d)


measured = {}
for Q in (Q4, Q2):
    h = np.fft.ifft2(modes * (qq < Q)).real
    measured[Q] = np.mean(derivative(h, 0)**2 + derivative(h, 1)**2)
    assert np.isclose(measured[Q], slope_variance(Q), rtol=0.06)
surface = np.fft.ifft2(modes).real
for n in (2, 8):
    ms = np.mean((np.roll(surface, -n, 0) - surface)**2) / (n * d)**2
    assert np.isclose(ms, step_slope_variance(n * d), rtol=0.06)

# Wall at z = A cos(g x), scaled Hamiltonian -d2/dx2 - d2/dz2 + z.
# States phi(x) zeta(z-h(x)), with zeta the ground state of a flat wall.
a1 = -special.ai_zeros(1)[0][0]
a2 = -special.ai_zeros(2)[0][1]
norm = abs(special.airy(-a1)[1])
A, g, dz, e = 0.3, 1.5, 0.0025, 1e-4
xw = (np.arange(48) / 48 * 2 * np.pi / g)[:, None]
zw = np.arange(-0.5, 12, dz)[None, :]


def zeta_shifted(x, z):
    u = z - A * np.cos(g * x)
    return np.where(u > 0, special.airy(u - a1)[0] / norm, 0.0)


def phi2(x):
    return np.sqrt(2) * np.cos(g * x)


def mean(f):
    return np.sum(f) * dz / 48


right, left = zeta_shifted(xw + e, zw), zeta_shifted(xw - e, zw)
mid = zeta_shifted(xw, zw)
dzeta = (zeta_shifted(xw, zw + e) - zeta_shifted(xw, zw - e)) / (2 * e)
dx1 = (right - left) / (2 * e)
dx2 = (phi2(xw + e) * right - phi2(xw - e) * left) / (2 * e)
assert abs(mean(mid**2) - 1) < 1e-3
assert np.isclose(mean(dzeta**2), a1 / 3, rtol=0.01)      # virial share
assert np.isclose(mean(dx1**2), (A * g)**2 / 2 * a1 / 3, rtol=0.01)
element = mean(dx1 * dx2 + phi2(xw) * (dzeta**2 + zw * mid**2))
assert np.isclose(element, A / np.sqrt(2), rtol=0.015)    # force times h

# Channel levels
length = (hb2 / force)**(1 / 3)
E0, E1 = a1 * force * length, a2 * force * length
T_vertical = E0 / 3

# Golden rule: hbar/tau in eV for an electron of kinetic energy kT
k = np.sqrt(kT / hb2)


def level_width(q_screen=0.0):
    def f(t):
        q = 2 * k * np.sin(t / 2)
        scr = (q / (q + q_screen))**2 if q_screen else 1.0
        return (1 - np.cos(t)) * spectrum(q) * scr
    return force**2 / (2 * hb2) * integrate.quad(f, 0, np.pi)[0] / np.pi


# The same rate as an explicit sum over final states, delta broadened
dk, sigma = 0.002, 0.0015
ka = np.arange(-0.6, 0.6, dk)
kx, ky = np.meshgrid(ka, ka, indexing="ij")
kk = np.hypot(kx, ky) + 1e-12
transfer = np.hypot(kx - k, ky)
shell = np.exp(-0.5 * ((hb2 * kk**2 - kT) / sigma)**2) / (
    sigma * np.sqrt(2 * np.pi))
terms = (2 * np.pi * force**2 * spectrum(transfer) * (1 - kx / kk)
         * shell * dk**2 / (2 * np.pi)**2)
Q_lattice = np.pi / surface_repeat
sum_fine = terms[transfer < Q_lattice].sum()
sum_coarse = terms[transfer < 2 * np.pi / 10].sum()
sum_cut = terms[transfer < k].sum()
width = level_width()
assert np.isclose(sum_fine, width, rtol=0.015)
assert np.isclose(sum_coarse, sum_fine, rtol=1e-3)
assert sum_cut < 0.9 * sum_fine
tau = sc.hbar / sc.e / width
mobility = sc.e * tau / (mass * sc.m_e) * 1e4

# Neglected effects
e2_eps = sc.e / sc.epsilon_0 * 1e9                   # e^2/eps0 in eV nm
density = 2 * eps_r * force / e2_eps                 # mean field = half surface
dos = 1 / (2 * np.pi * hb2)                          # both spins
filling = 1 - np.exp(-density / (dos * kT))          # at the bottom, one subband only
q_screen = e2_eps / (2 * eps_r) * dos * filling


def matching(a):
    kappa = np.sqrt(barrier_mass * (barrier - a * force * length) / hb2_free)
    ai, aip = special.airy(-a)[:2]
    return aip - length * kappa * mass / barrier_mass * ai


E0_soft = optimize.brentq(matching, 1.02, a1) * force * length

print(f"rms height {delta:.2f} nm = {10*delta:.1f} angstrom")
print(f"correlation length {lam:.1f} nm = {10*lam:.0f} angstrom")
print(f"mean field {force*10:.2f} MV/cm; mass {mass} m0; T {temperature:.0f} K")
print(f"naive slope Delta/Lambda {delta/lam:.4f}")
print(f"rms slope, Gaussian covariance {2*delta/lam:.4f}")
print(f"linear coefficient Delta^2/Lambda {delta**2/lam:.4f} nm")
print(f"ground level E0 {E0:.4f} eV; vertical kinetic T {T_vertical:.4f} eV")
print(f"first-order energy force*Delta {force*delta:.4f} eV")
for wl in (10.0, 5.0, 2.0, 1.0, 2 * surface_repeat):
    Q = 2 * np.pi / wl
    v = slope_variance(Q)
    print(f"cutoff wavelength {wl:.1f} nm: Q {Q:.3f} 1/nm, "
          f"rms height {np.sqrt(height_variance(Q)):.4f} nm,")
    print(f"   slope variance {v:.5f} (linear term {delta**2*Q/lam:.5f}), "
          f"rms slope {np.sqrt(v):.4f}, T*variance {T_vertical*v:.5f} eV")
for a in (5.0, 2.0, 1.0, 0.4):
    print(f"step {a:.1f} nm: one-direction rms slope "
          f"{np.sqrt(step_slope_variance(a)):.4f}")
for Q in (Q4, Q2):
    print(f"random surface, cutoff {2*np.pi/Q:.0f} nm: slope variance "
          f"measured {measured[Q]:.5f}, formula {slope_variance(Q):.5f}")
print(f"electron energy kT {kT:.5f} eV; k {k:.4f} 1/nm; 2k {2*k:.4f} 1/nm")
print(f"shortest roughness wavelength used, pi/k {np.pi/k:.2f} nm")
print(f"hbar/tau {width:.6f} eV; tau {tau*1e12:.3f} ps")
print(f"e tau/m at this energy {mobility:.0f} cm2/Vs")
print(f"state sum hbar/tau: cutoff 0.8 nm {sum_fine:.6f} eV, "
      f"10 nm {sum_coarse:.6f} eV, q<k {sum_cut:.6f} eV")
print("Neglected effects:")
print(f"sheet density {density*1e14:.3e} 1/cm2; surface field "
      f"{20*force:.2f} MV/cm; rough breakdown {breakdown_MVcm} MV/cm")
print(f"occupation at subband bottom, all electrons in one subband: {filling:.3f}")
print(f"thin-sheet screening (overstated): wavenumber {q_screen:.4f} 1/nm; screened/unscreened rate "
      f"{level_width(q_screen)/width:.3f}")
print(f"second subband {E1-E0:.4f} eV higher; Boltzmann factor "
      f"{np.exp(-(E1-E0)/kT):.3f}")
print(f"E0 with rough {barrier:.0f} eV barrier, mass {barrier_mass} m0: "
      f"{E0_soft:.4f} eV")
print(f"nonparabolicity measure E0/gap {E0/gap:.3f} (gap {gap} eV)")
print(f"rough bulk phonon mobility {phonon_mobility:.0f} cm2/Vs; "
      f"roughness value / phonon value {mobility/phonon_mobility:.2f}")
print("OK")
```

Running it gives:

```
rms height 0.30 nm = 3.0 angstrom
correlation length 5.0 nm = 50 angstrom
mean field 0.10 MV/cm; mass 0.067 m0; T 300 K
naive slope Delta/Lambda 0.0600
rms slope, Gaussian covariance 0.1200
linear coefficient Delta^2/Lambda 0.0180 nm
ground level E0 0.0899 eV; vertical kinetic T 0.0300 eV
first-order energy force*Delta 0.0030 eV
cutoff wavelength 10.0 nm: Q 0.628 1/nm, rms height 0.2504 nm,
   slope variance 0.00576 (linear term 0.01131), rms slope 0.0759, T*variance 0.00017 eV
cutoff wavelength 5.0 nm: Q 1.257 1/nm, rms height 0.2754 nm,
   slope variance 0.01627 (linear term 0.02262), rms slope 0.1276, T*variance 0.00049 eV
cutoff wavelength 2.0 nm: Q 3.142 1/nm, rms height 0.2903 nm,
   slope variance 0.04969 (linear term 0.05655), rms slope 0.2229, T*variance 0.00149 eV
cutoff wavelength 1.0 nm: Q 6.283 1/nm, rms height 0.2952 nm,
   slope variance 0.10607 (linear term 0.11310), rms slope 0.3257, T*variance 0.00318 eV
cutoff wavelength 0.8 nm: Q 7.854 1/nm, rms height 0.2962 nm,
   slope variance 0.13431 (linear term 0.14137), rms slope 0.3665, T*variance 0.00403 eV
step 5.0 nm: one-direction rms slope 0.0675
step 2.0 nm: one-direction rms slope 0.1218
step 1.0 nm: one-direction rms slope 0.1806
step 0.4 nm: one-direction rms slope 0.2941
random surface, cutoff 4 nm: slope variance measured 0.02171, formula 0.02176
random surface, cutoff 2 nm: slope variance measured 0.04906, formula 0.04969
electron energy kT 0.02585 eV; k 0.2132 1/nm; 2k 0.4264 1/nm
shortest roughness wavelength used, pi/k 14.73 nm
hbar/tau 0.000168 eV; tau 3.908 ps
e tau/m at this energy 102581 cm2/Vs
state sum hbar/tau: cutoff 0.8 nm 0.000169 eV, 10 nm 0.000169 eV, q<k 0.000035 eV
Neglected effects:
sheet density 1.426e+12 1/cm2; surface field 0.20 MV/cm; rough breakdown 0.4 MV/cm
occupation at subband bottom, all electrons in one subband: 0.861
thin-sheet screening (overstated): wavenumber 0.1689 1/nm; screened/unscreened rate 0.402
second subband 0.0673 eV higher; Boltzmann factor 0.074
E0 with rough 3 eV barrier, mass 0.3 m0: 0.0809 eV
nonparabolicity measure E0/gap 0.063 (gap 1.42 eV)
rough bulk phonon mobility 8000 cm2/Vs; roughness value / phonon value 12.82
OK
```
